# Nonnegative Tikhonov Inversion of Drain-Current Transients: L-Curve and Resolution: test program

```python
"""
Result under test: a drain-current transient
    I(t) = I_inf - sum_j A_j exp(-t/tau_j),  A_j > 0,
is inverted on a logarithmic tau grid (step h in ln tau) by minimising
    R + mu*S,  R = sum of squared residuals,  S = sum_k a_k^2/h,  a_k >= 0,
with I_inf free. The L-curve corner (slope -1 of ln S against ln R) obeys
mu = R/S and is reached by iterating mu -> R/S from mu = 1e-5. The resolution
scale in ln tau is pi/w_c, where pi/(D*w_c*sinh(pi*w_c)) = mu and D is the
sampling step in ln t. Currents are in mA/mm, times in s, mu has no unit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar, nnls

q, kB, hbar = const.e, const.k, const.hbar
mass = 0.2 * const.m_e          # rough electron mass in GaN


def emission_time(energy_eV, sigma_cm2, T):
    """Emission time constant from detailed balance, degeneracy factor 1."""
    Nc = 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5
    speed = np.sqrt(8 * kB * T / (np.pi * mass))
    return np.exp(energy_eV * q / (kB * T)) / (sigma_cm2 * 1e-4 * speed * Nc)


def scaled_kernel(times, taus):
    """Centred kernel (I_inf eliminated), scaled for c_k = a_k/sqrt(h)."""
    h = np.log(taus[1] / taus[0])
    E = np.exp(-times[:, None] / taus[None, :])
    return np.sqrt(h) * (E - E.mean(axis=0)), E, h


def solve_nonnegative(M, y, mu):
    """Active-set minimiser of |y - M c|^2 + mu |c|^2 with c >= 0."""
    n = M.shape[1]
    H = M.T @ M + mu * np.eye(n)
    f = M.T @ y
    tol = 1e-8 * np.abs(f).max()
    c = np.zeros(n)
    free = np.zeros(n, dtype=bool)
    blocked = np.zeros(n, dtype=bool)
    for _ in range(30 * n):
        gradient = f - H @ c
        gradient[free | blocked] = -np.inf
        new = int(np.argmax(gradient))
        if gradient[new] <= tol:
            return c
        free[new] = True
        first = True
        while True:
            idx = np.flatnonzero(free)
            trial = np.linalg.solve(H[np.ix_(idx, idx)], f[idx])
            if first and trial[np.searchsorted(idx, new)] <= 0:
                free[new] = False       # gain below rounding error
                blocked[new] = True
                break
            first = False
            if trial.min() > 0:
                c[:] = 0
                c[idx] = trial
                blocked[:] = False
                break
            now = c[idx]
            bad = trial <= 0
            step = np.min(now[bad] / (now[bad] - trial[bad]))
            c[idx] = now + step * (trial - now)
            free[idx[c[idx] <= 1e-12]] = False
            c[~free] = 0
    raise RuntimeError("active-set solver did not finish")


def norms(M, y, c):
    return np.sum((y - M @ c)**2), c @ c


def invert(times, current, taus):
    """Nonnegative inversion with mu at the first L-curve corner."""
    M, E, h = scaled_kernel(times, taus)
    y = current.mean() - current
    mu, path = 1e-5, []
    for _ in range(200):
        c = solve_nonnegative(M, y, mu)
        R, S = norms(M, y, c)
        path.append(mu)
        if abs(R / S / mu - 1) < 1e-3:
            break
        mu = R / S
    else:
        raise RuntimeError("no L-curve corner found")
    a = np.sqrt(h) * c
    return dict(mu=mu, path=path, c=c, a=a, R=R, S=S, M=M, E=E, y=y, h=h,
                I_inf=current.mean() + E.mean(axis=0) @ a)


def find_lines(taus, a):
    """Separate maxima: (tau, amplitude, rms width in ln tau) of each."""
    d = np.r_[0.0, a, 0.0]
    x = np.log(taus)
    kept = []
    for k in range(1, len(d) - 1):
        if not (d[k] > d[k-1] and d[k] >= d[k+1] and d[k] >= 0.2 * d.max()):
            continue
        if kept and (d[kept[-1]:k+1].min() >= 0.8 * min(d[kept[-1]], d[k])):
            if d[k] > d[kept[-1]]:
                kept[-1] = k
        else:
            kept.append(k)
    lines, used = [], 0
    for k in kept:
        lo = hi = k
        while lo - 1 > used and 0 < d[lo-1] <= d[lo]:
            lo -= 1
        while 0 < d[hi+1] <= d[hi]:
            hi += 1
        used = hi
        w, pos = d[lo:hi+1], x[lo-1:hi]
        centre = np.average(pos, weights=w)
        width = np.sqrt(np.average((pos - centre)**2, weights=w))
        lines.append((np.exp(centre), w.sum(), width))
    return lines


# ---------- example data ----------
T, sigma = 300.0, 1e-15
energies = np.array([0.50, 0.57])
amps = np.array([8.0, 12.0])
I_final, noise = 250.0, 0.1
true_tau = emission_time(energies, sigma, T)
times = np.logspace(-5, 2, 141)
taus = np.logspace(-5, 2, 85)
D = np.log(times[1] / times[0])
rng = np.random.default_rng(12345)


def transient(tau_list, amp_list):
    return I_final - np.exp(-times[:, None] / np.asarray(tau_list)) @ amp_list


# emission rate against the thermal flux integrated over the band
flux = quad(lambda e: np.sqrt(e) * np.exp(-e) * np.sqrt(2*kB*T*e/mass),
            0, 60)[0] * (2*mass*kB*T/hbar**2)**1.5 / (2*np.pi**2)
rate = sigma * 1e-4 * flux * np.exp(-energies * q / (kB * T))
assert np.allclose(rate * true_tau, 1, rtol=1e-6)

print(f"Trap energies: {energies[0]:.2f}, {energies[1]:.2f} eV; "
      f"cross-section {sigma:.0e} cm2; T = {T:.0f} K")
print(f"True time constants: {true_tau[0]*1e3:.3f}, "
      f"{true_tau[1]*1e3:.3f} ms; ratio {true_tau[1]/true_tau[0]:.2f}")
print(f"True amplitudes: {amps[0]:.1f}, {amps[1]:.1f} mA/mm; "
      f"I_inf {I_final:.1f} mA/mm; noise {noise:.2f} mA/mm")
print(f"Samples: {len(times)} from {times[0]*1e6:.0f} us to "
      f"{times[-1]:.0f} s; step in ln t {D:.4f}")

clean = transient(true_tau, amps)
errors = noise * rng.standard_normal(len(times))
data = clean + errors
fit = invert(times, data, taus)
M, y, mu, h = fit["M"], fit["y"], fit["mu"], fit["h"]
print(f"Tau grid: {len(taus)} cells; step in ln tau {h:.4f}")

# optimality, and an independent solver with I_inf kept as an unknown
assert np.allclose(fit["c"], np.maximum(0, M.T @ (y - M @ fit["c"])) / mu,
                   atol=1e-3)
n = len(taus)
big = np.zeros((len(times) + n, n + 1))
big[:len(times), :n] = -np.sqrt(h) * fit["E"]
big[:len(times), n] = 1
big[len(times):, :n] = np.sqrt(mu) * np.eye(n)
other = nnls(big, np.r_[data, np.zeros(n)])[0]
assert np.allclose(other[:n], fit["c"], atol=2e-3)
assert abs(other[n] - fit["I_inf"]) < 2e-3

# L-curve: chord slopes of R against S lie between neighbouring mu
scan = np.logspace(-4, 1, 21)
RS = np.array([norms(M, y, solve_nonnegative(M, y, m)) for m in scan])
chord = np.diff(RS[:, 0]) / -np.diff(RS[:, 1])
assert np.all(chord > scan[:-1] * (1 - 1e-3))
assert np.all(chord < scan[1:] * (1 + 1e-3))
for m, (R, S) in list(zip(scan, RS))[::4]:
    print(f"L-curve: mu {m:.0e}; R {R:.4f} (mA/mm)^2; "
          f"S {S:.2f} (mA/mm)^2; R/(mu S) {R/(m*S):.3f}")

# the corner is the local minimum of R*S found by brute scan
assert np.all(np.diff(fit["path"]) > 0)
near = mu * np.logspace(-0.6, 0.6, 41)
product = [np.prod(norms(M, y, solve_nonnegative(M, y, m))) for m in near]
best = int(np.argmin(product))
assert 0 < best < 40 and abs(np.log(near[best] / mu)) < 0.15
print("Corner iterates of mu: " + ", ".join(f"{m:.3e}" for m in fit["path"]))
print(f"Corner: mu {mu:.3e}; R {fit['R']:.4f}, S {fit['S']:.2f} (mA/mm)^2")
print(f"Brute-scan minimum of R*S at mu {near[best]:.3e}")
print(f"Rms residual {np.sqrt(fit['R']/len(times)):.4f} mA/mm; "
      f"rms of drawn noise {np.std(errors):.4f} mA/mm")

lines = find_lines(taus, fit["a"])
assert len(lines) == 2
for (tau, amp, width), t0, a0 in zip(lines, true_tau, amps):
    assert abs(tau / t0 - 1) < 0.15 and abs(amp / a0 - 1) < 0.10
    print(f"Recovered line: tau {tau*1e3:.3f} ms; amplitude {amp:.3f} "
          f"mA/mm; rms width in ln tau {width:.3f}")
print(f"Recovered I_inf: {fit['I_inf']:.3f} mA/mm")
shift = kB * T / q * np.log([lines[j][0] / true_tau[j] for j in (0, 1)])
print(f"Energy error from tau alone: {shift[0]*1e3:.2f}, "
      f"{shift[1]*1e3:.2f} meV")

linear = np.linalg.solve(M.T @ M + mu * np.eye(n), M.T @ y)
assert linear.min() < 0
print(f"Unconstrained solution, deepest negative lobe: "
      f"{100*linear.min()/linear.max():.1f} % of its peak")

fine_taus = np.logspace(-5, 2, 169)
fine = invert(times, data, fine_taus)
fine_lines = find_lines(fine_taus, fine["a"])
assert len(fine_lines) == 2 and abs(fine["mu"] / mu - 1) < 0.10
assert all(abs(a[0] / b[0] - 1) < 0.05 for a, b in zip(fine_lines, lines))
print(f"Half the tau step: mu {fine['mu']:.3e}; tau "
      f"{fine_lines[0][0]*1e3:.3f}, {fine_lines[1][0]*1e3:.3f} ms")

# bias and scatter over repeated noise
repeats = []
for _ in range(24):
    trial_fit = invert(times, clean + noise*rng.standard_normal(len(times)),
                       taus)
    found = find_lines(taus, trial_fit["a"])
    assert len(found) == 2
    repeats.append([[v[0], v[1]] for v in found])
repeats = np.array(repeats)
mean, spread = repeats.mean(axis=0), repeats.std(axis=0, ddof=1)
assert np.all(np.abs(mean[:, 0] / true_tau - 1) < 0.10)
assert np.all(np.abs(mean[:, 1] / amps - 1) < 0.10)
for j in (0, 1):
    print(f"{len(repeats)} draws, line {j+1}: tau {mean[j,0]*1e3:.3f} "
          f"+- {spread[j,0]*1e3:.3f} ms; amplitude {mean[j,1]:.3f} "
          f"+- {spread[j,1]:.3f} mA/mm")


# ---------- resolution ----------
def eigenvalue(w):
    return np.pi / (D * w * np.sinh(np.pi * w))


# eigenvalue formula against the discretised kernel on a long log axis
u, x = np.arange(-90, 90, D), np.arange(-80, 80, h)
long_kernel = np.sqrt(h) * np.exp(-np.exp(u[:, None] - x[None, :]))
for w in (1.0, 2.0, 3.0):
    packet = np.cos(w * x) * np.exp(-x**2 / (2 * 16.0**2))
    quotient = np.sum((long_kernel @ packet)**2) / np.sum(packet**2)
    assert abs(quotient / eigenvalue(w) - 1) < 0.03
    print(f"Kernel eigenvalue at w = {w:.0f}: matrix {quotient:.4e}, "
          f"formula {eigenvalue(w):.4e}")

ratios = np.array([1, 2, 3, 4, 5, 6, 8, 12])
levels, draws = (0.1, 0.01), 16
middle = np.sqrt(true_tau[0] * true_tau[1])
fraction = np.zeros((2, len(ratios)))
corner_mu = np.zeros(2)
for i, level in enumerate(levels):
    mus = []
    for j, ratio in enumerate(ratios):
        for _ in range(draws):
            centre = middle * np.exp(h * rng.uniform(-0.5, 0.5))
            pair = [centre / np.sqrt(ratio), centre * np.sqrt(ratio)]
            I = transient(pair, np.array([10.0, 10.0]))
            I = I + level * rng.standard_normal(len(times))
            result = invert(times, I, taus)
            fraction[i, j] += len(find_lines(taus, result["a"])) == 2
            if ratio > 1:
                mus.append(result["mu"])
    corner_mu[i] = np.median(mus)
fraction /= draws
print(f"Resolution test: two lines of 10 mA/mm, {draws} draws per entry")
for j, ratio in enumerate(ratios):
    print(f"Tau ratio {ratio:2d}: resolved {100*fraction[0,j]:.0f} % at "
          f"{levels[0]} mA/mm, {100*fraction[1,j]:.0f} % at "
          f"{levels[1]} mA/mm noise")
thresholds = []
for i in (0, 1):
    assert fraction[i, 0] <= 0.1 and fraction[i, -1] >= 0.9
    failed = np.flatnonzero(fraction[i] < 0.5)
    threshold = ratios[failed[-1] + 1]
    thresholds.append(threshold)
    w_c = brentq(lambda w: eigenvalue(w) - corner_mu[i], 0.05, 15)
    relative = np.log(threshold) / (np.pi / w_c)
    assert 0.5 < relative < 2
    print(f"Noise {levels[i]} mA/mm: median mu {corner_mu[i]:.2e}; w_c "
          f"{w_c:.3f}; exp(pi/w_c) {np.exp(np.pi/w_c):.2f}; "
          f"first ratio resolved {threshold}; ln ratio/(pi/w_c) "
          f"{relative:.2f}")
assert thresholds[1] < thresholds[0]

# ---------- neglected effects for the example's numbers ----------
s = (I_final - clean) / I_final
series = I_final / (1 + s)
bent = invert(times, series + errors, taus)
print(f"Series-resistance nonlinearity: largest current change "
      f"{np.max(np.abs(series - clean)):.3f} mA/mm")
print("  inverted lines: " + "; ".join(
    f"{v[0]*1e3:.3f} ms, {v[1]:.3f} mA/mm"
    for v in find_lines(taus, bent["a"])))
V_ds, R_th, mobility_power = 0.5, 10.0, 2.0     # rough values
heating = R_th * V_ds * I_final * 1e-3
hot = emission_time(energies, sigma, T + heating) / true_tau - 1
drift = I_final * (1 - (1 + heating / T)**(-mobility_power))
print(f"Self-heating inputs: V_DS {V_ds} V; R_th {R_th:.0f} K mm/W; "
      f"mobility ~ T^-{mobility_power:.0f}")
print(f"Self-heating: {heating:.2f} K; tau change {100*hot[0]:.1f}, "
      f"{100*hot[1]:.1f} %; current drift {drift:.2f} mA/mm")
field, eps = 0.05e8, 8.9 * const.epsilon_0      # V/m, rough permittivity
top = minimize_scalar(lambda r: q/(4*np.pi*eps*r*1e-9) + field*r*1e-9,
                      bounds=(0.1, 200), method="bounded")
lowering = top.fun                              # eV
assert abs(lowering / np.sqrt(q * field / (np.pi * eps)) - 1) < 1e-5
print(f"Poole-Frenkel at {field*1e-8:.2f} MV/cm: lowering "
      f"{lowering*1e3:.1f} meV; tau shorter by a one-dimensional factor "
      f"{np.exp(lowering*q/(kB*T)):.2f}")
print("all assertions hold")
```

Output:

```
Trap energies: 0.50, 0.57 eV; cross-section 1e-15 cm2; T = 300 K
True time constants: 4.647, 69.687 ms; ratio 15.00
True amplitudes: 8.0, 12.0 mA/mm; I_inf 250.0 mA/mm; noise 0.10 mA/mm
Samples: 141 from 10 us to 100 s; step in ln t 0.1151
Tau grid: 85 cells; step in ln tau 0.1919
L-curve: mu 1e-04; R 1.2290 (mA/mm)^2; S 394.88 (mA/mm)^2; R/(mu S) 31.123
L-curve: mu 1e-03; R 1.2881 (mA/mm)^2; S 251.36 (mA/mm)^2; R/(mu S) 5.125
L-curve: mu 1e-02; R 1.6364 (mA/mm)^2; S 156.99 (mA/mm)^2; R/(mu S) 1.042
L-curve: mu 1e-01; R 3.7842 (mA/mm)^2; S 93.36 (mA/mm)^2; R/(mu S) 0.405
L-curve: mu 1e+00; R 10.7448 (mA/mm)^2; S 71.99 (mA/mm)^2; R/(mu S) 0.149
L-curve: mu 1e+01; R 98.1844 (mA/mm)^2; S 51.84 (mA/mm)^2; R/(mu S) 0.189
Corner iterates of mu: 1.000e-05, 1.533e-03, 5.587e-03, 8.443e-03, 9.653e-03, 1.024e-02, 1.055e-02, 1.072e-02, 1.080e-02, 1.085e-02, 1.087e-02, 1.088e-02
Corner: mu 1.088e-02; R 1.6722, S 153.55 (mA/mm)^2
Brute-scan minimum of R*S at mu 1.088e-02
Rms residual 0.1089 mA/mm; rms of drawn noise 0.0949 mA/mm
Recovered line: tau 4.508 ms; amplitude 7.726 mA/mm; rms width in ln tau 0.358
Recovered line: tau 67.191 ms; amplitude 12.318 mA/mm; rms width in ln tau 0.379
Recovered I_inf: 250.026 mA/mm
Energy error from tau alone: -0.79, -0.94 meV
Unconstrained solution, deepest negative lobe: -22.9 % of its peak
Half the tau step: mu 1.096e-02; tau 4.503, 67.139 ms
24 draws, line 1: tau 4.576 +- 0.089 ms; amplitude 7.800 +- 0.082 mA/mm
24 draws, line 2: tau 67.067 +- 0.876 ms; amplitude 12.241 +- 0.087 mA/mm
Kernel eigenvalue at w = 1: matrix 2.4056e+00, formula 2.3628e+00
Kernel eigenvalue at w = 2: matrix 5.1635e-02, formula 5.0958e-02
Kernel eigenvalue at w = 3: matrix 1.4856e-03, formula 1.4681e-03
Resolution test: two lines of 10 mA/mm, 16 draws per entry
Tau ratio  1: resolved 0 % at 0.1 mA/mm, 0 % at 0.01 mA/mm noise
Tau ratio  2: resolved 0 % at 0.1 mA/mm, 0 % at 0.01 mA/mm noise
Tau ratio  3: resolved 0 % at 0.1 mA/mm, 100 % at 0.01 mA/mm noise
Tau ratio  4: resolved 0 % at 0.1 mA/mm, 100 % at 0.01 mA/mm noise
Tau ratio  5: resolved 0 % at 0.1 mA/mm, 100 % at 0.01 mA/mm noise
Tau ratio  6: resolved 94 % at 0.1 mA/mm, 100 % at 0.01 mA/mm noise
Tau ratio  8: resolved 100 % at 0.1 mA/mm, 100 % at 0.01 mA/mm noise
Tau ratio 12: resolved 100 % at 0.1 mA/mm, 100 % at 0.01 mA/mm noise
Noise 0.1 mA/mm: median mu 1.16e-02; w_c 2.413; exp(pi/w_c) 3.68; first ratio resolved 6; ln ratio/(pi/w_c) 1.38
Noise 0.01 mA/mm: median mu 4.98e-05; w_c 3.987; exp(pi/w_c) 2.20; first ratio resolved 3; ln ratio/(pi/w_c) 1.39
Series-resistance nonlinearity: largest current change 1.479 mA/mm
  inverted lines: 4.546 ms, 6.705 mA/mm; 68.439 ms, 11.860 mA/mm
Self-heating inputs: V_DS 0.5 V; R_th 10 K mm/W; mobility ~ T^-2
Self-heating: 1.25 K; tau change -8.5, -9.5 %; current drift 2.07 mA/mm
Poole-Frenkel at 0.05 MV/cm: lowering 56.9 meV; tau shorter by a one-dimensional factor 9.03
all assertions hold
```
